\section*{Kick-out gold diffusion in a thin silicon wafer: the U-shaped profile, part 1}

(Sections cited here and not found follow in the second part.)

\section{From the kick-out reaction to the U-shaped profile}

A furnace schedule has to give a chosen gold concentration at the middle of a silicon wafer. Two things must be settled before any time is entered: whether each trial schedule needs a simulation of three coupled species, or whether one formula will do; and how the time must change when the target or the wafer thickness changes. If the midplane concentration grows as the square root of time and inversely with thickness, twice the target costs four times the anneal, and so does twice the thickness at the same target. This notebook derives that law, finds the interval in which it holds, and measures its error for one wafer.

\subsection{Species, signs and scaled variables}

The wafer occupies $0<x<d$ and carries gold on both faces. It has no dislocations or other bulk sinks. Three species matter: gold on lattice sites, Au$_s$, which is taken as immobile; interstitial gold, Au$_i$; and silicon self-interstitials, $I$. They react by kick-out,
\begin{equation}
\mathrm{Au}_i \rightleftharpoons \mathrm{Au}_s + I .
\end{equation}
Each gold atom that takes a lattice site creates one self-interstitial. Let $R$ be the net number of forward reactions per volume and time. With diffusivities $D_I$ and $D_i$, conservation gives
\begin{align}
\partial_t C_s &= R, \\
\partial_t C_I &= D_I\,\partial_x^2 C_I + R, \\
\partial_t C_i &= D_i\,\partial_x^2 C_i - R .
\end{align}
Each concentration is divided by its equilibrium value at the anneal temperature, in contact with the gold source:
\begin{equation}
u=\frac{C_s}{C_s^{\rm eq}},\qquad v=\frac{C_I}{C_I^{\rm eq}},\qquad c=\frac{C_i}{C_i^{\rm eq}} .
\end{equation}
Three constants collect the material parameters:
\begin{equation}
\alpha=\frac{C_I^{\rm eq}}{C_s^{\rm eq}},\qquad
\beta=\frac{C_i^{\rm eq}}{C_s^{\rm eq}},\qquad
D^*=\alpha D_I=\frac{D_I C_I^{\rm eq}}{C_s^{\rm eq}} .
\end{equation}
Dividing the balances by $C_s^{\rm eq}$ and writing $r=R/C_s^{\rm eq}$ gives
\begin{align}
u_t &= r, \label{bu}\\
\alpha v_t &= D^* v_{xx}+r, \label{bv}\\
\beta c_t &= \beta D_i c_{xx}-r . \label{bc}
\end{align}
Subscripts $t$ and $x$ denote derivatives. No Planck constant, charge or electron mass enters, so the algebra is the same in atomic units as in any other consistent set.

The forward rate is proportional to $C_i$ and the reverse rate to $C_sC_I$. They balance when all three scaled variables are one, so
\begin{equation}
r=K(c-uv). \label{rate}
\end{equation}
If every encounter of a self-interstitial with substitutional gold within a capture radius $a$ reacts, the reverse rate per volume is $4\pi a D_I C_I C_s$. Division by $C_s^{\rm eq}uv$ gives $K=4\pi aD_IC_I^{\rm eq}$. When $K$ is large compared with the rate at which $u$ changes, $c-uv=u_t/K$ is small and local equilibrium holds:
\begin{equation}
uv=c . \label{mass}
\end{equation}

\subsection{The simplest case: no exit for self-interstitials}

Consider first a small closed volume into which interstitial gold is fed fast enough to keep $c=1$, while self-interstitials cannot leave. At the start $u=0$ and $v=1$. Without diffusion, Eqs.~(\ref{bu}) and (\ref{bv}) give $\alpha v_t=u_t$, hence
\begin{equation}
\alpha(v-1)=u .
\end{equation}
Inserting $v=1+u/\alpha$ into $uv=1$ and multiplying by $\alpha$ yields
\begin{equation}
u^2+\alpha u-\alpha=0,\qquad
u_0=\frac{-\alpha+\sqrt{\alpha^2+4\alpha}}{2}.
\end{equation}
The positive root is the physical one. For $\alpha\ll1$ it is $u_0\simeq\sqrt\alpha$. In the opposite limit, $\sqrt{\alpha^2+4\alpha}=\alpha+2+O(1/\alpha)$, so $u_0\to1$: the self-interstitials made by the gold are then too few to disturb a large equilibrium population, and the gold reaches its solubility.

For a small $\alpha$ the uptake stops far below solubility. Gold is available, but its own by-product blocks the reaction. Further uptake needs a way out for the self-interstitials, and in a dislocation-free wafer the faces provide it.

\subsection{Opening the faces}

Now let self-interstitials diffuse, still with $c=1$. Equation~(\ref{bv}) gives $r=\alpha v_t-D^*v_{xx}$, and Eq.~(\ref{bu}) then reads
\begin{equation}
u_t=\alpha v_t-D^*v_{xx}.
\end{equation}
Since $v=1/u$, we have $v_t=-u_t/u^2$. Moving this term to the left,
\begin{equation}
\left(1+\frac{\alpha}{u^2}\right)u_t=-D^*\left(\frac1u\right)_{xx}. \label{storage}
\end{equation}
The fraction $\alpha/u^2$ is the weight of self-interstitials stored in the crystal. It is about one at the start-up level $u_0$ and falls as $u$ grows. For $u^2\gg\alpha$ it can be dropped. With $(1/u)_x=-u_x/u^2$ the equation becomes
\begin{equation}
u_t=-D^*\left(\frac1u\right)_{xx}
=D^*\left(\frac{u_x}{u^2}\right)_x . \label{pde}
\end{equation}

This has the form of diffusion with a coefficient $D^*/u^2$, although substitutional gold does not move. Interstitial gold brings in the supply and self-interstitials carry the by-product out; with $c=1$ only the second transport limits the rate. Where gold is scarce, mass action makes self-interstitials abundant, their outflow is large, and the gold distribution changes quickly. At $u=1$ the coefficient is $D^*$; at $u=0.1$ it is a hundred times larger.

At a face that keeps self-interstitials at equilibrium, $v=1$ and therefore $u=1$. Deep inside, while $u\ll1$, $v$ is large. Seen from there, a face value of one differs little from zero. The ideal problem therefore uses
\begin{equation}
v=\frac1u=0\quad\text{at }x=0\text{ and }x=d. \label{idealbc}
\end{equation}
This replacement makes $u$ infinite at the faces, so it cannot describe the layer next to them. Its effect on the midplane is bounded in the second half.

\subsection{Separating time from depth}

Try a product in which depth enters through the reciprocal,
\begin{equation}
u(x,t)=\frac{U(t)}{Y(x)},\qquad v=\frac{Y(x)}{U(t)},\qquad Y(d/2)=1 .
\end{equation}
The normalization makes $U$ the midplane value of $u$. Substitution in Eq.~(\ref{pde}) gives
\begin{equation}
\frac{\dot U}{Y}=-D^*\frac{Y''}{U}.
\end{equation}
Multiplication by $UY/D^*$ puts time on one side and depth on the other. Both sides must equal a constant $\lambda$:
\begin{equation}
\frac{U\dot U}{D^*}=-YY''=\lambda . \label{sep}
\end{equation}
A growing concentration needs $\lambda>0$. The time part is $\frac{d}{dt}(U^2/2)=\lambda D^*$, so with $U(0)=0$
\begin{equation}
U^2=2\lambda D^*t . \label{timepart}
\end{equation}
The square root of time thus comes from the inverse-square dependence of the diffusion coefficient on $u$. The geometry sets the factor $\lambda$.

\subsection{The depth profile}

The depth equation is $Y''=-\lambda/Y$. Multiply by $Y'$:
\begin{equation}
\frac{d}{dx}\left(\frac{Y'^2}{2}\right)=-\lambda\frac{d}{dx}\ln Y .
\end{equation}
By symmetry $Y'=0$ at the midplane, where $\ln Y=0$. Integration from there gives
\begin{equation}
Y'^2=2\lambda\ln\frac1Y . \label{first}
\end{equation}
Take the left half, $0<x<d/2$, where $Y$ rises towards the midplane and $Y'>0$. The logarithm suggests the variable $s\ge0$ defined by
\begin{equation}
Y=e^{-s^2},\qquad \ln\frac1Y=s^2,\qquad Y'=-2s\,s'e^{-s^2}.
\end{equation}
The positive root of Eq.~(\ref{first}) becomes
\begin{equation}
-2s\,s'e^{-s^2}=\sqrt{2\lambda}\,s .
\end{equation}
The factor $s$ may be cancelled away from the midplane. The discarded possibility $s=0$ throughout means $Y=1$ everywhere, which satisfies Eq.~(\ref{first}) but not $Y''=-\lambda/Y$. What remains is
\begin{equation}
e^{-s^2}\frac{ds}{dx}=-\sqrt{\frac\lambda2}.
\end{equation}
Integrate from $x$, where the variable is $s$, to the midplane, where it is zero:
\begin{equation}
\int_0^s e^{-\sigma^2}d\sigma=\frac{\sqrt\pi}{2}\,\mathrm{erf}(s)
=\sqrt{\frac\lambda2}\left(\frac d2-x\right).
\end{equation}
Therefore
\begin{equation}
\frac d2-x=\sqrt{\frac{\pi}{2\lambda}}\;\mathrm{erf}(s). \label{width}
\end{equation}
At the face $Y=0$, so $s\to\infty$ and $\mathrm{erf}(s)\to1$. This fixes the constant:
\begin{equation}
\frac d2=\sqrt{\frac{\pi}{2\lambda}}
\quad\Longrightarrow\quad \lambda=\frac{2\pi}{d^2}. \label{lambda}
\end{equation}
Dividing Eq.~(\ref{width}) by $d/2$, and using reflection for the right half, gives the result
\begin{equation}
\boxed{\;u=U(t)\,e^{s^2},\quad
\mathrm{erf}(s)=\left|1-\frac{2x}{d}\right|,\quad
U=\frac2d\sqrt{\pi D^*t}\;} \label{main}
\end{equation}
The curve is lowest at the midplane and rises towards both faces, which is the U shape. In the ideal problem its form stays the same while its height grows.

\subsection{Checks on the profile}

Direct substitution tests signs and factors. On the left half $\mathrm{erf}(s)=1-2x/d$, and differentiation gives $(2/\sqrt\pi)e^{-s^2}s_x=-2/d$, or
\begin{equation}
s_x=-\frac{\sqrt\pi}{d}e^{s^2}.
\end{equation}
Since $1/u=e^{-s^2}/U$,
\begin{align}
\left(\frac1u\right)_x&=-\frac{2s\,s_xe^{-s^2}}{U}=\frac{2\sqrt\pi\,s}{dU},\label{slope}\\
\left(\frac1u\right)_{xx}&=\frac{2\sqrt\pi\,s_x}{dU}=-\frac{2\pi}{d^2U}e^{s^2}.
\end{align}
The right side of Eq.~(\ref{pde}) is thus $2\pi D^*e^{s^2}/(d^2U)$. The left side is $\dot Ue^{s^2}$, and $U\dot U=2\pi D^*/d^2$ makes them equal. The program repeats this substitution at four points in thirty-digit arithmetic and prints a residual of zero.

An independent numerical test integrates $YY''=-1$ outwards from $Y=1$, $Y'=0$ until $Y$ reaches zero. The full width found this way gives $\lambda d^2=6.28319$, which agrees with $2\pi$ to the digits shown.

Near a face, $s$ is large and $\mathrm{erfc}(s)=2x/d$. With $\mathrm{erfc}(s)\simeq e^{-s^2}/(s\sqrt\pi)$ one finds
\begin{equation}
e^{s^2}\simeq\frac{d}{2\sqrt\pi\,xs},\qquad
u\simeq\frac{\sqrt{D^*t}}{x\,s}\qquad(x\ll d). \label{near}
\end{equation}
Here $s$ grows as the square root of a logarithm of $d/x$. The ideal profile therefore rises more slowly than $1/x$. The limit is approached slowly: at $x=d/40$ the approximation for $u$ is still 19 per cent too high. Once it exceeds $u=1$ it has left the range of the physical problem.

\subsection{What thin means, with numbers}

The word thin does not mean thin compared with $\sqrt{D^*t}$. From Eq.~(\ref{main}), $\sqrt{D^*t}/d=U/(2\sqrt\pi)$, which is small when $U$ is small. The relevant length uses the midplane coefficient $D^*/U^2$:
\begin{equation}
\sqrt{\frac{D^*t}{U^2}}=\frac{d}{2\sqrt\pi}\simeq0.28\,d .
\end{equation}
As the concentration rises, the coefficient falls at just the rate that keeps this length a fixed fraction of the thickness. The wafer is thin when both faces have raised the midplane well above its start-up level, $U\gg u_0$.

For an example, take $d=300\ \mu$m and rough values for gold in silicon near 1273 K: $C_s^{\rm eq}=10^{16}$, $C_I^{\rm eq}=10^{12}$ and $C_i^{\rm eq}=4\times10^{14}$ cm$^{-3}$, with $D_I=4\times10^{-6}$ and $D_i=10^{-5}$ cm$^2$/s. Then $\alpha=10^{-4}$, $u_0\simeq0.010$, and
\begin{equation}
D^*=10^{-4}\times4\times10^{-6}=4\times10^{-10}\ \mathrm{cm^2/s}.
\end{equation}
After one hour, with the thickness written in centimetres to match $D^*$,
\begin{equation}
U=\frac{2}{0.03}\sqrt{\pi\,(4\times10^{-10})(3600)}
=66.7\times2.13\times10^{-3}=0.142 .
\end{equation}
The ideal midplane concentration is $1.42\times10^{15}$ cm$^{-3}$. At a depth of 75 $\mu$m, half-way to the midplane, $\mathrm{erf}(s)=1/2$, $s=0.477$ and $e^{s^2}=1.255$, so $u=0.178$. The ideal $U$ passes the start-up level when $4\pi D^*t/d^2=u_0^2$, which gives $t=18$ s. An hour is far beyond that, and $U$ is still well below one.

\section{Real faces, finite supply and competing sinks}

The scaled concentrations are $u$ for substitutional gold, $v$ for self-interstitials and $c$ for interstitial gold, each relative to equilibrium. The wafer thickness is $d$, $\alpha=C_I^{\rm eq}/C_s^{\rm eq}$, $\beta=C_i^{\rm eq}/C_s^{\rm eq}$ and $D^*=\alpha D_I$. Local equilibrium gives $uv=c$. With $c=1$ and little self-interstitial storage, $u_t=-D^*(1/u)_{xx}$. Faces with $1/u=0$ give
\begin{equation}
u=Ue^{s^2},\quad \mathrm{erf}(s)=|1-2x/d|,\quad
U^2=2\lambda D^*t,\quad \lambda=2\pi/d^2 . \label{recall}
\end{equation}
A closed volume kept at $c=1$ stops at $u_0\simeq\sqrt\alpha$, which is used below as the starting level of the reduced model. The example has $d=300\ \mu$m, $D^*=4\times10^{-10}$ cm$^2$/s and $u_0=0.010$; after one hour $U=0.142$.

\subsection{Real faces: two bounds}

Real faces have $u=v=1$. Let the reduced equation start from the uniform level $u_0$. In terms of $v=1/u$, where $u_t=-v_t/v^2$, it reads
\begin{equation}
v_t=D^*v^2v_{xx}. \label{veq}
\end{equation}
There is no term in $v$ without a derivative, so the ordinary maximum principle places the extremes of $v$ at the start or on the faces. Hence $1\le v\le1/u_0$, and $u$ never exceeds one.

Let $V$ be an ideal separable solution, possibly for another thickness or with a shifted time origin. It obeys Eq.~(\ref{veq}) and has $V_{xx}<0$. The difference $z=v-V$ satisfies
\begin{align}
z_t&=D^*(v^2v_{xx}-V^2V_{xx})\nonumber\\
&=D^*v^2z_{xx}+D^*(v+V)V_{xx}\,z . \label{diff}
\end{align}
The second line follows from $v_{xx}=z_{xx}+V_{xx}$ and $v^2-V^2=(v+V)z$. The coefficient of $z$ is negative. Suppose $z$ first reached a negative minimum inside the wafer. There $z_t\le0$ and $z_{xx}\ge0$, while the last term is positive, so the two sides of Eq.~(\ref{diff}) have incompatible signs. A positive interior maximum is excluded in the same way. The order of $v$ and $V$ is therefore decided by the start and the faces.

For an upper bound on $u$, use the same thickness and shift the time origin, so that the ideal midplane value is
\begin{equation}
q(t)=\sqrt{u_0^2+U^2(t)} .
\end{equation}
At the start $V=Y/u_0\le1/u_0=v$. At the faces $V=0<v=1$. Thus $v\ge V$ throughout and $u_{\rm mid}\le q$.

For a lower bound, place an ideal wafer of thickness $d'>d$ around the same midplane. Its gold starts from zero, so $V$ is initially larger than $v$. Choose $d'$ so that its profile reaches $u=1$ at the positions of the real faces just at the time of interest. Before that time it has $V>1$ there. Thus $v\le V$, and the real midplane value is at least $p$, the midplane value of the thicker wafer. Two conditions determine $p$:
\begin{equation}
p=U\frac d{d'},\qquad
\frac d{d'}=\mathrm{erf}(s_p),\quad p\,e^{s_p^2}=1 .
\end{equation}
The last equation gives $s_p=\sqrt{\ln(1/p)}$. Altogether,
\begin{equation}
p\le u_{\rm mid}\le\sqrt{U^2+u_0^2},\qquad
p=U\,\mathrm{erf}\!\left(\sqrt{\ln(1/p)}\right). \label{bracket}
\end{equation}
There is one root $p$ between zero and one, because the left side of its equation rises with $p$ and the right side falls from $U$ to zero.

For small $U$, the large-argument form of erfc and $e^{-s_p^2}=p$ give
\begin{equation}
1-\frac pU=\mathrm{erfc}(s_p)\simeq\frac{U}{\sqrt{\pi\ln(1/U)}}\longrightarrow0 .
\end{equation}
The upper bound also approaches $U$ when $u_0\ll U$. Within the reduced model this proves
\begin{equation}
u_{\rm mid}\simeq\frac2d\sqrt{\pi D^*t}\qquad(u_0\ll U\ll1). \label{regime}
\end{equation}
The square-root law is thus an intermediate law. It starts after the initial level has been forgotten and ends as the gold approaches solubility.

Within the reduced model, which assumes $c=1$ and neglects self-interstitial storage, the midplane concentration follows $u_{\rm mid}\simeq(2/d)\sqrt{\pi D^*t}$ when $u_0\ll U\ll1$. It remains to test this law numerically, to measure the effects of storage, finite gold supply, vacancies and dislocations, and to settle the anneal schedule.
